# Fluoride exchange: why silicon gives a minimum and carbon a saddle: verification in Python

```python
"""
Why [F-SiH3-F]- is a minimum and [F-CH3-F]- a saddle in fluoride exchange.
Result under test: a central atom M between two fluorines is held at the centre
only below a critical M-F distance; Si rests below its own, C above its own.
R = M-F distance, r = M-H distance in the D3h bipyramid (bohr).
k = axial force constant of M with fluorines fixed and the H3 ring relaxed.
Strain = cost of deforming MH3F; interaction = its energy with the second F-.
Crowding = Pauli repulsion of the ligand cage (2 F-, 3 parallel-spin H), no M.
Level: density-fitted RHF; MP2 where stated. Energies in hartree.
"""
import numpy as np
from scipy.constants import physical_constants, calorie, N_A
from scipy.linalg import block_diag, eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
ANGSTROM = physical_constants['Bohr radius'][0] * 1e10
KCAL = physical_constants['Hartree energy'][0] * N_A / (1000 * calorie)
BASIS = {el: gto.basis.load(name, el) for el, name in
         [('F', '6-31+g*'), ('C', '6-31g*'), ('Si', '6-31g*'), ('H', '6-31g')]}
AUX = {el: gto.basis.load('def2-universal-jkfit', el) for el in BASIS}
previous_density = {}


def molecule(atoms, xyz, charge, spin=0):
    return gto.M(atom=list(zip(atoms, np.asarray(xyz, float).tolist())),
                 unit='Bohr', charge=charge, spin=spin, basis=BASIS, verbose=0)


def solve(atoms, xyz, charge):
    mf = scf.RHF(molecule(atoms, xyz, charge)).density_fit(auxbasis=AUX)
    mf.conv_tol = 1e-10
    mf.conv_check = False
    key = tuple(atoms)
    mf.kernel(dm0=previous_density.get(key))
    assert mf.converged
    previous_density[key] = np.array(mf.make_rdm1())
    return mf


def with_mp2(mf):
    """Array of the RHF and the MP2 total energy."""
    return np.array([mf.e_tot, mf.e_tot + mp.MP2(mf).kernel()[0]])


angle = 2 * np.pi / 3 * np.arange(3)
radial = np.column_stack([np.cos(angle), np.sin(angle), 0 * angle])
tangential = np.column_stack([-np.sin(angle), np.cos(angle), 0 * angle])


def anion_atoms(M):
    return ['F', 'F', M, 'H', 'H', 'H']


def bipyramid(R, r):
    return np.vstack([[0, 0, R], [0, 0, -R], [0, 0, 0], r * radial])


def substrate(R, ring, height):
    return np.vstack([[0, 0, -R], [0, 0, 0], ring * radial + [0, 0, height]])


def pattern(rows, vectors):
    d = np.zeros((6, 3))
    d[rows] = vectors
    return d


# Displacements chosen so that +d and -d are mirror images: the energy is even.
AXIAL = [pattern([2], [0, 0, 1]), pattern([3, 4, 5], [0, 0, 1])]
IN_PLANE = [pattern([0, 1], [0, 1, 0]),
            pattern([3, 4, 5], radial * np.sin(angle)[:, None]),
            pattern([3, 4, 5], tangential * np.cos(angle)[:, None])]
SHEAR = [pattern([0, 1], [[0, 1, 0], [0, -1, 0]])]
STEP = 0.06


def even_hessian(M, R, r, modes, energy=lambda mf: mf.e_tot):
    """Force constants along modes for which the energy is even."""
    base = bipyramid(R, r)

    def e(d):
        return energy(solve(anion_atoms(M), base + STEP * d, -1))
    e0 = e(np.zeros((6, 3)))
    single = [e(d) for d in modes]
    H = np.zeros((len(modes), len(modes)) + np.shape(e0))
    for i in range(len(modes)):
        H[i, i] = 2 * (single[i] - e0) / STEP**2
        for j in range(i):
            both = e(modes[i] + modes[j])
            H[i, j] = H[j, i] = (both - single[i] - single[j] + e0) / STEP**2
    return H


def relaxed_k(H):
    return H[0, 0] - H[0, 1]**2 / H[1, 1]


def newton(f, x, steps, h=0.03):
    """Stationary point from energies; the first Hessian is kept."""
    x = np.array(x, float)
    n, shift, hess = len(x), h * np.eye(len(x)), None
    for _ in range(steps):
        up = np.array([f(x + d) for d in shift])
        down = np.array([f(x - d) for d in shift])
        if hess is None:
            e0 = f(x)
            hess = np.diag((up + down - 2 * e0) / h**2)
            for i in range(n):
                for j in range(i):
                    pair = f(x + shift[i] + shift[j])
                    hess[i, j] = hess[j, i] = (pair - up[i] - up[j] + e0) / h**2
        x = x - np.linalg.solve(hess, (up - down) / (2 * h))
    return x, hess


def frozen(mol, alpha, beta):
    """Energies of frozen fragments: antisymmetrized and simple product."""
    mf = scf.UHF(mol).density_fit(auxbasis=AUX)
    S, h = mol.intor('int1e_ovlp'), mf.get_hcore()
    projectors, parts = [], []
    for blocks in (alpha, beta):
        C = block_diag(*blocks)
        projectors.append(C @ np.linalg.inv(C.T @ S @ C) @ C.T)
        cuts = np.cumsum([b.shape[1] for b in blocks])[:-1]
        parts += [c @ c.T for c in np.split(C, cuts, axis=1)]
    antisymmetrized = mf.energy_tot(dm=np.array(projectors))
    parts = np.array(parts)
    J, K = mf.with_df.get_jk(parts, hermi=1)
    total = parts.sum(axis=0)
    product = (np.sum(h * total) + 0.5 * np.sum(J.sum(axis=0) * total)
               - 0.5 * np.sum(K * parts) + mol.energy_nuc())
    return antisymmetrized, product


def occupied(mf):
    return mf.mo_coeff[:, mf.mo_occ > 0]


fluoride = solve(['F'], [[0, 0, 0]], -1)
fluoride_E = with_mp2(fluoride)
orb_F = occupied(fluoride)
h_atom = molecule(['H'], [[0, 0, 0]], 0, 1)
orb_H = eigh(h_atom.intor('int1e_kin') + h_atom.intor('int1e_nuc'),
             h_atom.intor('int1e_ovlp'))[1][:, :1]
empty_H = np.zeros((len(orb_H), 0))

# Two distant fluorides: pure Coulomb repulsion, no Pauli repulsion.
far = 20.0
anti, prod = frozen(molecule(['F', 'F'], [[0, 0, 0], [0, 0, far]], -2),
                    [orb_F, orb_F], [orb_F, orb_F])
assert abs(prod - 2 * fluoride.e_tot - 1 / far) < 2e-4
assert abs(anti - prod) < 1e-5


def crowding(R, r):
    xyz = np.delete(bipyramid(R, r), 2, axis=0)
    mol = molecule(['F', 'F', 'H', 'H', 'H'], xyz, -2, 3)
    a, p = frozen(mol, [orb_F] * 2 + [orb_H] * 3, [orb_F] * 2 + [empty_H] * 3)
    return a - p


guess = {'C': ([1.84, 1.062], [1.37, 1.025, 0.343], [2.75, 3.10]),
         'Si': ([1.70, 1.50], [1.60, 1.396, 0.46], [4.00, 5.00])}
res = {}
for M, (start, start_neutral, scan) in guess.items():
    d = res[M] = {}
    atoms = anion_atoms(M)
    (R, r), breathing = newton(
        lambda x: solve(atoms, bipyramid(*x), -1).e_tot,
        np.array(start) / ANGSTROM, 3)
    neutral, _ = newton(
        lambda x: solve(atoms[1:], substrate(*x), 0).e_tot,
        np.array(start_neutral) / ANGSTROM, 2)
    d['R'], d['r'], d['R_normal'] = R, r, neutral[0]

    # Character of the bipyramid from all symmetry blocks.
    axial = even_hessian(M, R, r, AXIAL, with_mp2)
    blocks = {'A1p': breathing, 'A2pp': axial[..., 0],
              'Ep': even_hessian(M, R, r, IN_PLANE),
              'Epp': even_hessian(M, R, r, SHEAR)}
    d['negative'] = {b: int(np.sum(np.linalg.eigvalsh(H) < 0))
                     for b, H in blocks.items()}
    assert np.all(axial[1, 1] > 0)
    d['k'], d['k_mp2'] = relaxed_k(axial)

    # Analytic gradient with M displaced, against the energy differences.
    moved = solve(atoms, bipyramid(R, r) + STEP * AXIAL[0], -1)
    grad = moved.nuc_grad_method().kernel()
    assert abs(grad[2, 2] / STEP - axial[0, 0, 0]) < 0.01
    assert abs(grad[3:, 2].sum() / STEP - axial[0, 1, 0]) < 0.01
    assert abs(grad[0, 2] - grad[1, 2]) / 2 < 4e-3

    # Critical distance: k changes sign as the fluorines are moved apart.
    Rs = [R] + scan
    ks = [d['k']] + [relaxed_k(even_hessian(M, x, r, AXIAL)) for x in scan]
    d['scan'] = sorted(zip(Rs, ks))
    assert d['scan'][0][1] > 0 > d['scan'][-1][1]
    for refine in (True, False):
        order = np.argsort(Rs)
        x, y = np.array(Rs)[order], np.array(ks)[order]
        i = np.flatnonzero((y[:-1] > 0) & (y[1:] <= 0))[0]
        poly = np.polyfit(x, y, len(x) - 1)
        root = brentq(lambda t: np.polyval(poly, t), x[i], x[i + 1])
        if refine:
            Rs.append(root)
            ks.append(relaxed_k(even_hessian(M, root, r, AXIAL)))
    d['R_crit'] = root

    # Strain analysis of the bipyramid.
    whole = solve(atoms, bipyramid(R, r), -1)
    bent = solve(atoms[1:], bipyramid(R, r)[1:], 0)
    relaxed = solve(atoms[1:], substrate(*neutral), 0)
    d['total'], d['total_mp2'] = with_mp2(whole) - with_mp2(relaxed) - fluoride_E
    d['strain'] = bent.e_tot - relaxed.e_tot
    d['interaction'] = whole.e_tot - bent.e_tot - fluoride.e_tot
    pieces = [orb_F, occupied(bent)]
    anti, prod = frozen(whole.mol, pieces, pieces)
    d['electrostatic'] = prod - bent.e_tot - fluoride.e_tot
    d['pauli'] = anti - prod
    d['orbital'] = whole.e_tot - anti
    d['crowd_normal'] = crowding(d['R_normal'], r)
    d['crowd_actual'] = crowding(R, r)

C, Si = res['C'], res['Si']
assert C['negative'] == {'A1p': 0, 'A2pp': 1, 'Ep': 0, 'Epp': 0}
assert sum(Si['negative'].values()) == 0
assert C['k_mp2'] < 0 < Si['k_mp2']
assert C['R'] > C['R_crit'] and Si['R'] < Si['R_crit']
assert Si['strain'] < C['strain'] and Si['interaction'] < C['interaction']
assert Si['crowd_normal'] < C['crowd_normal']

# Forces on each fluorine at the critical distance of carbon.
h = 0.05
Rc, rc = C['R_crit'], C['r']
slope = (solve(anion_atoms('C'), bipyramid(Rc + h, rc), -1).e_tot
         - solve(anion_atoms('C'), bipyramid(Rc - h, rc), -1).e_tot) / (2 * h)
net_force = -slope / 2
push = -(crowding(Rc + h, rc) - crowding(Rc - h, rc)) / (4 * h)

# Carbon with its hydrogens on the wider ring of silicon.
wide = minimize_scalar(
    lambda x: solve(anion_atoms('C'), bipyramid(x, Si['r']), -1).e_tot,
    bounds=(2.5, 4.2), method='bounded', options={'xatol': 0.02})
H_wide = even_hessian('C', wide.x, Si['r'], AXIAL)

for M, d in res.items():
    print(f"{M}: R(M-F) {d['R']:.3f} bohr = {d['R']*ANGSTROM:.3f} angstrom; "
          f"r(M-H) {d['r']:.3f} bohr")
    print(f"{M}: normal M-F length in MH3F {d['R_normal']:.3f} bohr; "
          f"axial stretch {100*(d['R']/d['R_normal']-1):.1f} %")
    print(f"{M}: negative force constants by block {d['negative']}")
    print(f"{M}: k RHF {d['k']:.4f}, MP2 {d['k_mp2']:.4f} hartree/bohr^2")
    for x, y in d['scan']:
        print(f"{M}: scan R {x:.3f} bohr, k {y:.4f} hartree/bohr^2")
    print(f"{M}: critical R* {d['R_crit']:.2f} bohr = "
          f"{d['R_crit']*ANGSTROM:.2f} angstrom; R - R* {d['R']-d['R_crit']:.2f} bohr")
    print(f"{M}: bipyramid minus reactants, RHF {d['total']:.4f} hartree = "
          f"{d['total']*KCAL:.1f} kcal/mol")
    print(f"{M}: bipyramid minus reactants, MP2 {d['total_mp2']:.4f} hartree = "
          f"{d['total_mp2']*KCAL:.1f} kcal/mol")
    for name in ('strain', 'interaction', 'electrostatic', 'pauli', 'orbital'):
        print(f"{M}: {name} {d[name]:.4f} hartree = {d[name]*KCAL:.1f} kcal/mol")
    print(f"{M}: cage crowding at normal M-F length {d['crowd_normal']:.4f} hartree")
    print(f"{M}: cage crowding in actual bipyramid {d['crowd_actual']:.4f} hartree")
for name in ('total', 'strain', 'interaction', 'electrostatic', 'pauli', 'orbital'):
    diff = Si[name] - C[name]
    print(f"Si minus C, {name}: {diff:.4f} hartree = {diff*KCAL:.1f} kcal/mol")
print(f"C at R*: net outward force per F {net_force:.4f} hartree/bohr")
print(f"C at R*: crowding push per F {push:.4f} hartree/bohr")
print(f"C at R*: force left without crowding {net_force-push:.4f} hartree/bohr")
print(f"C with ring radius of Si ({Si['r']:.3f} bohr): R {wide.x:.2f} bohr")
print(f"C with ring radius of Si: k {relaxed_k(H_wide):.4f}, "
      f"ring constant {H_wide[1, 1]:.4f} hartree/bohr^2")
print(f"C with ring radius of Si: negative axial force constants "
      f"{int(np.sum(np.linalg.eigvalsh(H_wide) < 0))}")
print("all good")
```

Output:

```
C: R(M-F) 3.496 bohr = 1.850 angstrom; r(M-H) 2.004 bohr
C: normal M-F length in MH3F 2.594 bohr; axial stretch 34.8 %
C: negative force constants by block {'A1p': 0, 'A2pp': 1, 'Ep': 0, 'Epp': 0}
C: k RHF -0.1384, MP2 -0.1191 hartree/bohr^2
C: scan R 2.750 bohr, k 0.0552 hartree/bohr^2
C: scan R 3.100 bohr, k -0.1427 hartree/bohr^2
C: scan R 3.496 bohr, k -0.1384 hartree/bohr^2
C: critical R* 2.80 bohr = 1.48 angstrom; R - R* 0.69 bohr
C: bipyramid minus reactants, RHF 0.0089 hartree = 5.6 kcal/mol
C: bipyramid minus reactants, MP2 -0.0016 hartree = -1.0 kcal/mol
C: strain 0.0778 hartree = 48.8 kcal/mol
C: interaction -0.0689 hartree = -43.2 kcal/mol
C: electrostatic -0.1228 hartree = -77.0 kcal/mol
C: pauli 0.1262 hartree = 79.2 kcal/mol
C: orbital -0.0724 hartree = -45.4 kcal/mol
C: cage crowding at normal M-F length 0.3048 hartree
C: cage crowding in actual bipyramid 0.1107 hartree
Si: R(M-F) 3.306 bohr = 1.750 angstrom; r(M-H) 2.822 bohr
Si: normal M-F length in MH3F 3.035 bohr; axial stretch 8.9 %
Si: negative force constants by block {'A1p': 0, 'A2pp': 0, 'Ep': 0, 'Epp': 0}
Si: k RHF 0.2668, MP2 0.3005 hartree/bohr^2
Si: scan R 3.306 bohr, k 0.2668 hartree/bohr^2
Si: scan R 4.000 bohr, k -0.0502 hartree/bohr^2
Si: scan R 5.000 bohr, k -0.0674 hartree/bohr^2
Si: critical R* 3.76 bohr = 1.99 angstrom; R - R* -0.45 bohr
Si: bipyramid minus reactants, RHF -0.0806 hartree = -50.6 kcal/mol
Si: bipyramid minus reactants, MP2 -0.0812 hartree = -50.9 kcal/mol
Si: strain 0.0485 hartree = 30.4 kcal/mol
Si: interaction -0.1291 hartree = -81.0 kcal/mol
Si: electrostatic -0.2410 hartree = -151.2 kcal/mol
Si: pauli 0.2326 hartree = 146.0 kcal/mol
Si: orbital -0.1208 hartree = -75.8 kcal/mol
Si: cage crowding at normal M-F length 0.0635 hartree
Si: cage crowding in actual bipyramid 0.0455 hartree
Si minus C, total: -0.0895 hartree = -56.1 kcal/mol
Si minus C, strain: -0.0292 hartree = -18.3 kcal/mol
Si minus C, interaction: -0.0602 hartree = -37.8 kcal/mol
Si minus C, electrostatic: -0.1182 hartree = -74.2 kcal/mol
Si minus C, pauli: 0.1064 hartree = 66.8 kcal/mol
Si minus C, orbital: -0.0484 hartree = -30.4 kcal/mol
C at R*: net outward force per F 0.1415 hartree/bohr
C at R*: crowding push per F 0.1423 hartree/bohr
C at R*: force left without crowding -0.0008 hartree/bohr
C with ring radius of Si (2.822 bohr): R 3.26 bohr
C with ring radius of Si: k -0.0876, ring constant 0.2393 hartree/bohr^2
C with ring radius of Si: negative axial force constants 1
all good
```
